# Adhesion energy from collapsed silicon cantilevers: flat contact and tip contact: verification in Python

```python
"""Adhesion energy of a collapsed silicon cantilever.

Result under test, for thickness t, gap g, modulus E, adhesion energy Gamma:
  flat contact beyond unstuck length s:  Gamma = 3 E t^3 g^2 / (2 s^4)
  contact only at the tip of length L:   Gamma >= 3 E t^3 g^2 / (8 L^4),
  and Gamma <= 3 E t^3 g^2 / (2 L^4) if the beam was first pressed flat.
The upper bound is the limit of very short-ranged adhesion; a finite range
raises it.
Bending stiffness per width is B = E t^3 / 12. The numerical beam tests use
B = 1 and g = 1; deflection is positive towards the substrate.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import micro, nano, giga, mega, milli
from scipy.optimize import minimize


def gamma_flat(modulus, t, g, s):
    return 3 * modulus * t**3 * g**2 / (2 * s**4)


def gamma_tip_minimum(modulus, t, g, length):
    return 3 * modulus * t**3 * g**2 / (8 * length**4)


def beam(length, cells, first_stuck, clamp_tip=False, foundation=0.0,
         curvature=0.0):
    """Finite-element beam; nodes from first_stuck on are held at w = 1.

    A nonzero foundation replaces rigid holding by springs. A natural
    curvature enters the energy as -curvature * (tip slope) + constant.
    """
    h = length / cells
    element = np.array([[12, 6*h, -12, 6*h], [6*h, 4*h*h, -6*h, 2*h*h],
                        [-12, -6*h, 12, -6*h],
                        [6*h, 2*h*h, -6*h, 4*h*h]]) / h**3
    bending = np.zeros((2*cells + 2, 2*cells + 2))
    for c in range(cells):
        bending[2*c:2*c + 4, 2*c:2*c + 4] += element
    load = np.zeros(2*cells + 2)
    load[-1] = curvature
    w = np.zeros(2*cells + 2)
    stuck = 2 * np.arange(first_stuck, cells + 1)
    fixed = [0, 1]
    matrix = bending.copy()
    springs = np.zeros(len(stuck))
    if foundation:
        springs[:] = foundation * h
        springs[[0, -1]] /= 2
        matrix[stuck, stuck] += springs
        load[stuck] += springs
    else:
        fixed += list(stuck)
        w[stuck] = 1.0
    if clamp_tip:
        fixed.append(2*cells + 1)
    free = np.setdiff1d(np.arange(2*cells + 2), fixed)
    rhs = load[free] - matrix[np.ix_(free, fixed)] @ w[fixed]
    w[free] = np.linalg.solve(matrix[np.ix_(free, free)], rhs)
    energy = 0.5 * w @ bending @ w - curvature * w[-1]
    energy += 0.5 * np.sum(springs * (w[stuck] - 1)**2)
    return energy, w, matrix @ w - load


# Energies, edge moment, tip force, slope and mid-span deflection
u_s, w_s, r_s = beam(1.0, 40, 40, clamp_tip=True)
u_arc, w_arc, r_arc = beam(1.0, 40, 40)
assert abs(u_s - 6) < 1e-6 and abs(u_arc - 1.5) < 1e-6
assert abs(r_s[-1]**2 / 2 - 18) < 1e-4
assert abs(r_arc[-2] - 3) < 1e-5 and abs(w_arc[-1] - 1.5) < 1e-6
assert abs(w_s[40] - 1/2) < 1e-6 and abs(w_arc[40] - 5/16) < 1e-6


# Peeling from flat contact: Gamma = 18 should arrest at s = 1
def peel_landscape(length, step=0.01):
    cells = round(length / step)
    nodes = np.arange(round(0.3 / step), cells + 1)
    total = np.array([beam(length, cells, n)[0] - 18*(length - n*step)
                      for n in nodes])
    return nodes * step, total


arrests = []
for long_beam in (1.5, 1.1):
    position, total = peel_landscape(long_beam)
    rises = np.flatnonzero(np.diff(total) > 0)
    assert len(rises) > 0
    arrests.append(position[rises[0]])
    # tolerance: one grid step plus the small rotation between held nodes
    assert abs(arrests[-1] - 1) < 0.014
position, total = peel_landscape(0.9)
assert np.all(np.diff(total) < 0)      # short beam peels right to its tip


# Tip threshold: distributed traction alone must hold the tip at w = 1
def tip_threshold(traction, reach):
    distance = np.r_[0, np.geomspace(1e-4*reach, 1, 1200)]
    x = 1 - distance
    weight = np.zeros_like(x)
    weight[1:] += np.diff(distance) / 2
    weight[:-1] += np.diff(distance) / 2
    low = np.minimum(x[:, None], x[None, :])
    high = np.maximum(x[:, None], x[None, :])
    green = low**2 * (3*high - low) / 6
    w = (3*x**2 - x**3) / 2
    for _ in range(100):
        response = green @ (weight * traction((1 - w)/reach) / reach)
        strength = 1 / response[0]
        change = np.max(np.abs(strength*response - w))
        w = strength * response
        if change < 1e-12:
            break
    assert change < 1e-9
    return strength


def exponential(q):
    return np.exp(-q)


def triangular(q):
    return 2 * np.clip(1 - q, 0, None)


threshold_exp = tip_threshold(exponential, 1e-4)
threshold_tri = tip_threshold(triangular, 1e-4)
# tolerance: finite adhesion reach, one ten-thousandth of the gap
assert abs(threshold_exp / 4.5 - 1) < 2e-3
assert abs(threshold_tri / 4.5 - 1) < 2e-3

# Compliant contact acts as extra length 1/lam, lam^4 = foundation/(4B)
lam = 40.0
u_soft = beam(1.5, 300, 200, foundation=4*lam**4)[0]
assert abs(u_soft / (6 / (1 + 1/lam)**3) - 1) < 0.015  # second order in 1/lam

# Uniform stress gradient: no change for flat contact, known change at tip
def release_rate(curv):
    return (beam(1.5, 150, 99, curvature=curv)[0]
            - beam(1.5, 150, 101, curvature=curv)[0]) / 0.02


assert abs(release_rate(-0.4) - release_rate(0.0)) < 1e-4
rise = 0.2
_, w_curved, r_curved = beam(1.0, 40, 40, curvature=-2*rise)
product = r_curved[-2] * w_curved[-1]
assert abs(product / (4.5*(1 + rise)*(1 - rise/3)) - 1) < 1e-6

# Cubic crystal turned so that x is [110] and z is [001]
c11, c12, c44 = 166*giga, 64*giga, 80*giga
d = np.eye(3)
cubic = np.einsum('ia,ja,ka,la->ijkl', d, d, d, d)
stiff = (c12*np.einsum('ij,kl->ijkl', d, d)
         + c44*(np.einsum('ik,jl->ijkl', d, d)
                + np.einsum('il,jk->ijkl', d, d))
         + (c11 - c12 - 2*c44)*cubic)
pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def compliance(rotation):
    turned = np.einsum('ai,bj,ck,dl,ijkl->abcd', rotation, rotation,
                       rotation, rotation, stiff, optimize=True)
    return np.linalg.inv(np.array([[turned[p + q] for q in pairs]
                                   for p in pairs]))


turn = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, 2**0.5]]) / 2**0.5
s110, s100 = compliance(turn), compliance(d)
E = 1 / s110[0, 0]
E100 = 1 / s100[0, 0]
E_plate = 1 / (s110[0, 0] - s110[0, 1]**2 / s110[1, 1])
assert abs(E*((s100[0, 0] + s100[0, 1])/2 + 1/(4*c44)) - 1) < 1e-10
assert abs(E_plate/((c11 + c12 + 2*c44)/2 - c12**2/c11) - 1) < 1e-10

# Worked example
t, g = 2*micro, 2*micro
length_a, s, length_b = 300*micro, 150*micro, 120*micro
B = E * t**3 / 12
gamma = gamma_flat(E, t, g, s)
wrong = gamma_tip_minimum(E, t, g, s)
lower_b = gamma_tip_minimum(E, t, g, length_b)
upper_b = gamma_flat(E, t, g, length_b)
force_b = 3*B*g / length_b**3
slope_b = 3*g / (2*length_b)
assert abs(force_b*slope_b / lower_b - 1) < 1e-10
ds, dt, dg = 3*micro, 0.05*micro, 0.05*micro
parts = np.array([4*ds/s, 3*dt/t, 2*dg/g])
spread = np.sqrt(np.sum(parts**2))


# Stretching when neither end of the free span can slip
def locked_ratio(modes):
    nodes, weights = np.polynomial.legendre.leggauss(30)
    xi, weights = (nodes + 1)/2, weights/2
    base = Polynomial([0, 0, 3, -2])
    bubble = Polynomial([0, 0, 1, -2, 1])
    odd = Polynomial([-1, 2])
    shapes = [base] + [bubble*odd**(2*j + 1) for j in range(modes)]
    first = np.array([p.deriv()(xi) for p in shapes])
    second = np.array([p.deriv(2)(xi) for p in shapes])

    def energy(a):
        coeff = np.r_[1.0, a]
        bend = weights @ (coeff @ second)**2 / 12
        return bend + (g/t)**2*(weights @ (coeff @ first)**2)**2 / 4

    return minimize(energy, np.zeros(modes), method='BFGS').fun


stretch = locked_ratio(3)
assert abs(stretch - locked_ratio(2)) < 1e-3

reach = 10*nano
zone = (2*B*reach**2 / gamma)**0.25       # springs with k reach^2/2 = Gamma
zone_effect = (s/(s + zone))**4 - 1
tip_reach_effect = tip_threshold(exponential, reach/g)/4.5 - 1
shear_ratio = 12*B / ((5/6)*c44*t*s**2)
shear_effect = (1 + shear_ratio/3)/(1 + shear_ratio)**2 - 1
undercut = 2*micro
undercut_effect = (s/(s + undercut))**4 - 1
tip_rise = 0.1*micro
gradient_effect = (1 + tip_rise/g)*(1 - tip_rise/(3*g)) - 1
stress = E*(t/2)*6*g/s**2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Test arrest length, long beam (expected 1)", arrests[0], "s*")
show("Test arrest length, shorter beam (expected 1)", arrests[1], "s*")
show("Test tip threshold, exponential law", threshold_exp, "B g^2/L^4", 5)
show("Test tip threshold, triangular law", threshold_tri, "B g^2/L^4", 5)
show("Input C11 (rough)", c11/giga, "GPa")
show("Input C12 (rough)", c12/giga, "GPa")
show("Input C44 (rough)", c44/giga, "GPa")
show("Young's modulus along [110]", E/giga, "GPa")
show("Young's modulus along [100]", E100/giga, "GPa")
show("Wide-plate modulus along [110]", E_plate/giga, "GPa")
show("Thickness t", t/micro, "um")
show("Gap g", g/micro, "um")
show("Beam A total length", length_a/micro, "um")
show("Beam A unstuck length s", s/micro, "um")
show("Beam B length, tip contact", length_b/micro, "um")
show("Bending stiffness per width B", B/micro, "uN m")
show("Beam A adhesion energy, S-shape", gamma/milli, "mJ/m2")
show("Beam A adhesion energy, S-shape", gamma, "J/m2")
show("Beam A value if tip formula misused", wrong/milli, "mJ/m2")
show("Beam A mid-span deflection, S-shape", w_s[40]*g/micro, "um")
show("Mid-span deflection if tip-held arc", w_arc[40]*g/micro, "um")
show("Beam B lower bound", lower_b/milli, "mJ/m2")
show("Beam B upper bound, pressed flat first", upper_b/milli, "mJ/m2")
show("Beam B tip force per width", force_b, "N/m")
show("Beam B tip slope", slope_b/milli, "mrad")
show("Shortest tip-held beam from A", s/2**0.5/micro, "um")
show("Longest tip-only beam after pressing", s/micro, "um")
show("Length uncertainty", ds/micro, "um")
show("Thickness uncertainty", dt/micro, "um")
show("Gap uncertainty", dg/micro, "um")
show("Part of Gamma error from length", 100*parts[0], "%", 3)
show("Part of Gamma error from thickness", 100*parts[1], "%", 3)
show("Part of Gamma error from gap", 100*parts[2], "%", 3)
show("Combined Gamma uncertainty", 100*spread, "%", 3)
show("Combined Gamma uncertainty", spread*gamma/milli, "mJ/m2", 3)
show("Largest bending stress, beam A", stress/mega, "MPa", 3)
show("Gamma change, no slip at contact", 100*(stretch - 1), "%", 3)
show("Adhesion range assumed (rough)", reach/nano, "nm")
show("Extra effective length from range", zone/micro, "um", 3)
show("Gamma change from that length", 100*zone_effect, "%", 3)
show("Tip threshold change from range", 100*tip_reach_effect, "%", 3)
show("Gamma change from shear in free span", 100*shear_effect, "%", 3)
show("Anchor undercut assumed (rough)", undercut/micro, "um")
show("Gamma change from undercut", 100*undercut_effect, "%", 3)
show("Gamma change, narrow beam along [100]", 100*(E100/E - 1), "%", 3)
show("Gamma change, wide-plate limit", 100*(E_plate/E - 1), "%", 3)
show("Free tip rise assumed for beam B", tip_rise/micro, "um")
show("Tip threshold change from that rise", 100*gradient_effect, "%", 3)
print("all good")
```

Running it gives:

```
Test arrest length, long beam (expected 1): 1 s*
Test arrest length, shorter beam (expected 1): 1 s*
Test tip threshold, exponential law: 4.5001 B g^2/L^4
Test tip threshold, triangular law: 4.5 B g^2/L^4
Input C11 (rough): 166 GPa
Input C12 (rough): 64 GPa
Input C44 (rough): 80 GPa
Young's modulus along [110]: 169.7 GPa
Young's modulus along [100]: 130.4 GPa
Wide-plate modulus along [110]: 170.3 GPa
Thickness t: 2 um
Gap g: 2 um
Beam A total length: 300 um
Beam A unstuck length s: 150 um
Beam B length, tip contact: 120 um
Bending stiffness per width B: 0.1131 uN m
Beam A adhesion energy, S-shape: 16.09 mJ/m2
Beam A adhesion energy, S-shape: 0.01609 J/m2
Beam A value if tip formula misused: 4.023 mJ/m2
Beam A mid-span deflection, S-shape: 1 um
Mid-span deflection if tip-held arc: 0.625 um
Beam B lower bound: 9.821 mJ/m2
Beam B upper bound, pressed flat first: 39.28 mJ/m2
Beam B tip force per width: 0.3928 N/m
Beam B tip slope: 25 mrad
Shortest tip-held beam from A: 106.1 um
Longest tip-only beam after pressing: 150 um
Length uncertainty: 3 um
Thickness uncertainty: 0.05 um
Gap uncertainty: 0.05 um
Part of Gamma error from length: 8 %
Part of Gamma error from thickness: 7.5 %
Part of Gamma error from gap: 5 %
Combined Gamma uncertainty: 12.1 %
Combined Gamma uncertainty: 1.94 mJ/m2
Largest bending stress, beam A: 90.5 MPa
Gamma change, no slip at contact: 35.4 %
Adhesion range assumed (rough): 10 nm
Extra effective length from range: 6.12 um
Gamma change from that length: -14.8 %
Tip threshold change from range: 0.333 %
Gamma change from shear in free span: -0.0754 %
Anchor undercut assumed (rough): 2 um
Gamma change from undercut: -5.16 %
Gamma change, narrow beam along [100]: -23.2 %
Gamma change, wide-plate limit: 0.369 %
Free tip rise assumed for beam B: 0.1 um
Tip threshold change from that rise: 3.25 %
all good
```
